**Longitudinal frequency of one polar mode: lattice sums, time integration and limits**

The program tests \(\nu_L=\nu_T\sqrt{\epsilon_s/\epsilon_\infty}\), where \(\nu_T\) and \(\nu_L\) are the transverse and longitudinal frequencies and \(\epsilon_\infty\) and \(\epsilon_s\) are the relative permittivities with clamped and relaxed ions. For 8 THz, 5 and 20, the formula, the zero of the permittivity and the oscillations counted in a time integration at \(D=0\) all give 16.0000 THz. An Ewald sum over a simple cubic lattice of polarizable ions yields the frequencies and permittivities separately; for three spring constants the program asserts that the frequency ratio equals the root of the permittivity ratio, and the printed values agree to five decimals. It also asserts the edges of the full-reflection band, the shifts of the two loss peaks under damping, and the product rule for two modes. Time integration confirms the frequencies of the oblique wave (12.65 THz) and of the short-circuited film with a dead layer (8.55 THz). With a second polar mode at 12 THz the longitudinal frequencies are 10.42 and 18.42 THz, so the one-mode value no longer appears. The remaining lines size retardation, an error in \(\epsilon_s\), softening and thermal occupation, and estimate the mode charge from rough hafnia data.

## Verification by program

```python
"""Longitudinal frequency of a single polar mode.

Result under test: nu_L = nu_T * sqrt(eps_static / eps_inf)
  nu_T, nu_L   transverse and longitudinal frequency (THz, not angular)
  eps_inf      relative permittivity with clamped ions
  eps_static   relative permittivity with relaxed ions, fixed strain
  strength     S in eps(nu) = eps_inf + S / (nu_T^2 - nu^2), in THz^2
Roads: Ewald sums for a lattice of polarizable ions, integration in time,
roots of the permittivity. Neglected effects are sized at the end.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

nu_T, eps_inf, eps_static = 8.0, 5.0, 20.0
strength = (eps_static - eps_inf) * nu_T**2
nu_L = nu_T * np.sqrt(eps_static / eps_inf)


def permittivity(nu, damping=0.0):
    if damping == 0.0:
        return eps_inf + strength / (nu_T**2 - nu**2)
    return eps_inf + strength / (nu_T**2 - nu**2 - 1j * damping * nu)


# ---- Lattice test: Gaussian units, simple cubic cell of unit volume ----
def lattice_field(axis, q=1e-4, eta=2.0):
    """Field at a site per unit dipole along axis; wave vector q along z."""
    wave = np.array([0.0, 0.0, q])
    field = 4 * eta**3 / (3 * np.sqrt(np.pi))  # removes Gaussian self-field
    for n in itertools.product(range(-4, 5), repeat=3):
        k = wave + 2 * np.pi * np.array(n)
        k2 = k @ k
        field -= 4 * np.pi * k[axis]**2 / k2 * np.exp(-k2 / (4 * eta**2))
    for n in itertools.product(range(-3, 4), repeat=3):
        if n == (0, 0, 0):
            continue
        r = np.array(n, dtype=float)
        r2 = r @ r
        dist = np.sqrt(r2)
        gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-eta**2 * r2) / r2
        b = erfc(eta * dist) / dist**3 + gauss
        c = 3 * erfc(eta * dist) / dist**5 + gauss * (2 * eta**2 + 3 / r2)
        field += np.cos(wave @ r) * (r[axis]**2 * c - b)
    return field


field_trans, field_long = lattice_field(0), lattice_field(2)
assert abs(field_trans - 4 * np.pi / 3) < 1e-6
assert abs(field_long + 8 * np.pi / 3) < 1e-6

polarizability, charge = 0.136, 1.0  # unit mass
lattice_rows = []
for spring in (11.0, 14.0, 30.0):
    def squared_frequency(f):
        return spring - charge**2 * f / (1 - polarizability * f)

    # Response to a unit external longitudinal field: unknowns are
    # the local field and the ionic displacement.
    system = np.array([[1 - field_long * polarizability,
                        -field_long * charge],
                       [-charge, spring]])
    local, shift = np.linalg.solve(system, [1.0, 0.0])
    relaxed_p = polarizability * local + charge * shift
    clamped_p = polarizability / (1 - field_long * polarizability)
    relaxed_eps = 1 / (1 - 4 * np.pi * relaxed_p)
    clamped_eps = 1 / (1 - 4 * np.pi * clamped_p)
    freq_ratio = np.sqrt(squared_frequency(field_long)
                         / squared_frequency(field_trans))
    eps_ratio_root = np.sqrt(relaxed_eps / clamped_eps)
    assert abs(freq_ratio / eps_ratio_root - 1) < 1e-5
    lattice_rows.append((spring, clamped_eps, relaxed_eps,
                         freq_ratio, eps_ratio_root))


# ---- Time integration: macroscopic field E = -feedback * p_ion/eps0 ----
def counted_frequency(feedback):
    def motion(t, y):
        force = -nu_T**2 * y[0] - strength * feedback * y[0]
        return [y[1], (2 * np.pi)**2 * force]

    def crossing(t, y):
        return y[0]

    run = solve_ivp(motion, (0, 2), [1.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-10, max_step=0.01, events=crossing)
    times = run.t_events[0]
    return (len(times) - 1) / (2 * (times[-1] - times[0]))


nu_L_counted = counted_frequency(1 / eps_inf)  # D = 0
nu_L_root = brentq(permittivity, nu_T + 1e-6, 60, xtol=1e-12)
assert abs(nu_L_counted - nu_L) < 1e-5
assert abs(nu_L_root - nu_L) < 1e-9

# ---- Reflection band of a thick undamped crystal, normal incidence ----
grid = np.arange(1.005, 30, 0.01)
index = np.sqrt(permittivity(grid).astype(complex))
reflectivity = np.abs((index - 1) / (index + 1))**2
full = grid[reflectivity > 1 - 1e-10]
assert abs(full[0] - nu_T) < 0.02 and abs(full[-1] - nu_L) < 0.02
assert len(full) == round((full[-1] - full[0]) / 0.01) + 1

# ---- Damping: maxima of the two loss spectra ----
gamma = 1.0


def peak(function, centre):
    found = minimize_scalar(lambda x: -function(x), method="bounded",
                            bounds=(centre - 1, centre + 1),
                            options={"xatol": 1e-9})
    return found.x


peak_T = peak(lambda x: permittivity(x, gamma).imag, nu_T)
peak_L = peak(lambda x: (-1 / permittivity(x, gamma)).imag, nu_L)
assert abs(peak_T - (nu_T - gamma**2 / (8 * nu_T))) < 1e-4
assert abs(peak_L - (nu_L - gamma**2 / (8 * nu_L))) < 1e-4

# ---- Second polar mode, same total static permittivity ----
nu_second, part_first, part_second = 12.0, 12.0, 3.0
assert part_first + part_second == eps_static - eps_inf


def two_mode_eps(nu):
    return (eps_inf + part_first * nu_T**2 / (nu_T**2 - nu**2)
            + part_second * nu_second**2 / (nu_second**2 - nu**2))


low_L = brentq(two_mode_eps, nu_T + 1e-6, nu_second - 1e-6)
high_L = brentq(two_mode_eps, nu_second + 1e-6, 60)
product = (low_L * high_L / (nu_T * nu_second))**2
assert abs(product - eps_static / eps_inf) < 1e-8

# ---- Wave at an angle to the only polar axis, isotropic eps_inf ----
angle = 45.0
cos2 = np.cos(np.radians(angle))**2
nu_oblique = brentq(lambda x: cos2 * permittivity(x) + (1 - cos2) * eps_inf,
                    nu_T + 1e-6, 60)
assert abs(counted_frequency(cos2 / eps_inf) - nu_oblique) < 1e-5
assert abs(nu_oblique**2 - nu_T**2 - (nu_L**2 - nu_T**2) * cos2) < 1e-8

# ---- Short-circuited capacitor with a dead layer in series ----
film_nm, dead_nm, eps_dead = 10.0, 0.5, 5.0
nu_short = brentq(lambda x: permittivity(x) + eps_dead * film_nm / dead_nm,
                  nu_T + 1e-6, 60)
feedback_short = dead_nm / (eps_dead * film_nm + eps_inf * dead_nm)
assert abs(counted_frequency(feedback_short) - nu_short) < 1e-5

# ---- Retardation of the transverse wave, wavelength = 2 * thickness ----
light_THz = const.c / (2 * film_nm * 1e-9) / 1e12
nu_polariton = brentq(lambda x: permittivity(x) * x**2 - light_THz**2,
                      nu_T - 1, nu_T - 1e-9, xtol=1e-14)
retard_shift = nu_T - nu_polariton
assert abs(retard_shift / (strength * nu_T / (2 * light_THz**2)) - 1) < 1e-3

# ---- Input error, softening at fixed charge, temperature ----
nu_L_eps_up = nu_T * np.sqrt(1.1 * eps_static / eps_inf)
soft_T = 0.98 * nu_T
soft_static = eps_inf + strength / soft_T**2
soft_L = soft_T * np.sqrt(soft_static / eps_inf)
assert abs((1 - soft_L / nu_L) - 0.02 * (nu_T / nu_L)**2) < 2e-4
temperature = 300.0
thermal_THz = const.k * temperature / const.h / 1e12
occupation_T, occupation_L = 1 / np.expm1(
    np.array([nu_T, nu_L]) / thermal_THz)

# ---- Plausibility: mode charge from rough cell volume and masses ----
volume_nm3, mass_Hf, mass_O = 0.033, 178.5, 16.0
mass_u = mass_Hf * 2 * mass_O / (mass_Hf + 2 * mass_O)
mode_charge = (2 * np.pi * np.sqrt(strength) * 1e12
               * np.sqrt(const.epsilon_0 * volume_nm3 * 1e-27
                         * mass_u * const.atomic_mass)) / const.e
assert 1 < mode_charge < 10

print(f"Input: transverse frequency {nu_T:.1f} THz")
print(f"Input: electronic permittivity {eps_inf:.1f}")
print(f"Input: static permittivity {eps_static:.1f}")
print(f"Mode strength S {strength:.1f} THz^2")
print(f"Square root of S {np.sqrt(strength):.2f} THz")
print(f"Squared transverse frequency {nu_T**2:.1f} THz^2")
print(f"Stiffening S/eps_inf {strength / eps_inf:.1f} THz^2")
print(f"Squared longitudinal frequency {nu_L**2:.1f} THz^2")
print(f"Longitudinal frequency, formula {nu_L:.4f} THz")
print(f"Longitudinal frequency, counted in time {nu_L_counted:.4f} THz")
print(f"Longitudinal frequency, zero of eps {nu_L_root:.4f} THz")
print(f"Longitudinal wavenumber {nu_L * 1e10 / const.c:.1f} cm^-1")
print(f"Longitudinal quantum {const.h * nu_L * 1e15 / const.e:.2f} meV")
print("Lattice: local field / dipole, transverse and longitudinal "
      f"{field_trans:.5f} {field_long:.5f} (unit cell volume)")
for row in lattice_rows:
    print("Lattice: spring {:.0f}, eps_inf {:.3f}, eps_static {:.3f}, "
          "frequency ratio {:.5f}, root of eps ratio {:.5f}".format(*row))
print(f"Full reflection on grid {full[0]:.3f} to {full[-1]:.3f} THz")
print(f"Permittivity at 12 THz {permittivity(12.0):.2f}")
print(f"Assumed damping {gamma:.1f} THz")
print(f"Peak of Im eps {peak_T:.4f} THz")
print(f"Peak of Im(-1/eps) {peak_L:.4f} THz")
print(f"Two modes: transverse {nu_T:.1f} and {nu_second:.1f} THz")
print(f"Two modes: static parts {part_first:.1f} and {part_second:.1f}")
print(f"Two modes: longitudinal {low_L:.2f} and {high_L:.2f} THz")
print(f"Two modes: product of squared ratios {product:.4f}")
print(f"Wave at {angle:.0f} degrees to polar axis {nu_oblique:.2f} THz")
print(f"Film thickness {film_nm:.1f} nm")
print(f"Dead layer {dead_nm:.1f} nm, permittivity {eps_dead:.1f}")
print(f"Shorted film with dead layer {nu_short:.2f} THz")
print(f"Light frequency at wavelength 2 x film {light_THz:.0f} THz")
print(f"Retardation lowers transverse mode by {retard_shift:.2e} THz")
print(f"Longitudinal, eps_static +10 percent {nu_L_eps_up:.2f} THz")
print(f"Softened transverse (-2 percent) {soft_T:.2f} THz")
print(f"Static permittivity after softening {soft_static:.2f}")
print(f"Longitudinal after softening {soft_L:.2f} THz")
print(f"Thermal frequency kT/h at {temperature:.0f} K {thermal_THz:.2f} THz")
print(f"Occupation, transverse {occupation_T:.3f}")
print(f"Occupation, longitudinal {occupation_L:.3f}")
print(f"Rough volume per HfO2 unit {volume_nm3:.3f} nm^3")
print(f"Rough reduced mass, Hf against two O {mass_u:.1f} u")
print(f"Rough mode charge {mode_charge:.1f} e")
print("finished without a failed check")
```

Printed output:

```
Input: transverse frequency 8.0 THz
Input: electronic permittivity 5.0
Input: static permittivity 20.0
Mode strength S 960.0 THz^2
Square root of S 30.98 THz
Squared transverse frequency 64.0 THz^2
Stiffening S/eps_inf 192.0 THz^2
Squared longitudinal frequency 256.0 THz^2
Longitudinal frequency, formula 16.0000 THz
Longitudinal frequency, counted in time 16.0000 THz
Longitudinal frequency, zero of eps 16.0000 THz
Longitudinal wavenumber 533.7 cm^-1
Longitudinal quantum 66.17 meV
Lattice: local field / dipole, transverse and longitudinal 4.18879 -8.37758 (unit cell volume)
Lattice: spring 11, eps_inf 4.971, eps_static 58.575, frequency ratio 3.43252, root of eps ratio 3.43252
Lattice: spring 14, eps_inf 4.971, eps_static 20.879, frequency ratio 2.04932, root of eps ratio 2.04932
Lattice: spring 30, eps_inf 4.971, eps_static 8.320, frequency ratio 1.29365, root of eps ratio 1.29365
Full reflection on grid 8.005 to 15.995 THz
Permittivity at 12 THz -7.00
Assumed damping 1.0 THz
Peak of Im eps 7.9844 THz
Peak of Im(-1/eps) 15.9922 THz
Two modes: transverse 8.0 and 12.0 THz
Two modes: static parts 12.0 and 3.0
Two modes: longitudinal 10.42 and 18.42 THz
Two modes: product of squared ratios 4.0000
Wave at 45 degrees to polar axis 12.65 THz
Film thickness 10.0 nm
Dead layer 0.5 nm, permittivity 5.0
Shorted film with dead layer 8.55 THz
Light frequency at wavelength 2 x film 14990 THz
Retardation lowers transverse mode by 1.71e-05 THz
Longitudinal, eps_static +10 percent 16.78 THz
Softened transverse (-2 percent) 7.84 THz
Static permittivity after softening 20.62
Longitudinal after softening 15.92 THz
Thermal frequency kT/h at 300 K 6.25 THz
Occupation, transverse 0.385
Occupation, longitudinal 0.084
Rough volume per HfO2 unit 0.033 nm^3
Rough reduced mass, Hf against two O 27.1 u
Rough mode charge 4.4 e
finished without a failed check
```
